# Why Exchange Beneath a Surfactant Can Starve Three-Dimensional Islands: a program that tests the result

```python
"""
Result under test: exchange beneath a surfactant shortens adatom travel and
starves three-dimensional islands, provided exchanged atoms seldom return.
  a: site spacing; hop: hop rate per direction on a square lattice
  exchange: rate of going under the surfactant; back: rate of returning on top
  lock: rate at which an exchanged atom becomes permanently fixed
  length = a*sqrt((hop/exchange)*(1 + back/lock))
  R, C: radii of the absorbing island and of its no-flux cell
  f: share of atoms landing between islands that reaches an island
Lengths are in nm, energies in eV, rates in 1/s, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import iv, kv

KB = constants.k / constants.e
a, R, C = 0.4, 15.0, 60.0
T, NU, GROWTH, LAYERS = 750.0, 1e13, 0.1, 2.0
E_HOP, E_EXCHANGE, E_RETURN = 0.5, 0.8, 2.2
E_RETURN_WEAK, E_HOP_CLEAN = 1.6, 0.7
BARRIER_ERROR, ANISOTROPY = 0.1, 0.1


def rate(barrier, temperature=T):
    return NU * np.exp(-barrier / (KB * temperature))


def diffusion_length(temperature=T, e_return=E_RETURN, e_exchange=E_EXCHANGE):
    ratio = rate(E_HOP, temperature) / rate(e_exchange, temperature)
    return a * np.sqrt(ratio * (1 + rate(e_return, temperature) / GROWTH))


def capture_share(length, inner=R, outer=C):
    x, y = inner / length, outer / length
    top = iv(1, y) * kv(1, x) - kv(1, y) * iv(1, x)
    bottom = iv(0, x) * kv(1, y) + kv(0, x) * iv(1, y)
    return 2 * inner * length / (outer**2 - inner**2) * top / bottom


def clean_travel_squared(inner=R, outer=C):
    return (2 * outer**4 * np.log(outer / inner) / (outer**2 - inner**2)
            - (3 * outer**2 - inner**2) / 2)


def island_mask(period, radius):
    line = np.arange(period) - period // 2
    x, y = np.meshgrid(line, line, indexing="ij")
    return x**2 + y**2 <= radius**2


def lattice_cell(period, radius, hop_x, hop_y, loss):
    """Master equation: capture share and mean-square travel in sites^2."""
    outside = ~island_mask(period, radius)
    count = int(outside.sum())
    number = np.full((period, period), -1)
    number[outside] = np.arange(count)
    rows, cols = [np.arange(count)], [np.arange(count)]
    values = [np.full(count, 2 * hop_x + 2 * hop_y + loss)]
    into_island = np.zeros(count)
    for axis, hop in ((0, hop_x), (1, hop_y)):
        for shift in (-1, 1):
            neighbour = np.roll(number, shift, axis=axis)[outside]
            free = neighbour >= 0
            rows.append(np.arange(count)[free])
            cols.append(neighbour[free])
            values.append(np.full(int(free.sum()), -hop))
            into_island[~free] += hop
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    top_time = spsolve(matrix, np.ones(count), permc_spec="MMD_AT_PLUS_A")
    return (into_island @ top_time / count,
            (2 * hop_x + 2 * hop_y) * top_time.mean())


def random_walks(island, hop, exchange, back, lock, walkers, rng):
    """Follow atoms through hops, exchange, return and locking."""
    period = island.shape[0]
    sites = np.argwhere(~island)
    start = sites[rng.integers(0, len(sites), walkers)]
    moved = np.zeros_like(start)
    moves = np.array([[1, 0], [-1, 0], [0, 1], [0, -1]])
    captured, squared = 0, 0.0
    while len(start):
        n = len(start)
        hops = rng.random(n) < 4 * hop / (4 * hop + exchange)
        moved = moved + moves[rng.integers(0, 4, n)] * hops[:, None]
        place = (start + moved) % period
        hit = island[place[:, 0], place[:, 1]]
        locked = (~hops) & (rng.random(n) < lock / (back + lock))
        done = hit | locked
        captured += int(hit.sum())
        squared += float((moved[done] ** 2).sum())
        start, moved = start[~done], moved[~done]
    return captured / walkers, squared / walkers


rng = np.random.default_rng(7)

# Random walks with explicit burial and return, on a surface without islands.
hop, exchange, back, lock = 1.0, 0.1, 1.0, 0.5
net_loss = exchange * lock / (back + lock)
no_island = np.zeros((20, 20), dtype=bool)
_, free_walk = random_walks(no_island, hop, exchange, back, lock, 60000, rng)
free_formula = 4 * (hop / exchange) * (1 + back / lock)
# Sampling error is about 0.7 percent; four percent is allowed.
assert abs(free_walk / free_formula - 1) < 0.04

# The same walks among periodic islands, against the master equation.
small = island_mask(20, 3)
walk_f, walk_sq = random_walks(small, hop, exchange, back, lock, 60000, rng)
grid_f, grid_sq = lattice_cell(20, 3, hop, hop, net_loss)
assert abs(walk_f - grid_f) < 0.01
assert abs(walk_sq / grid_sq - 1) < 0.04
assert abs(walk_sq / (free_formula * (1 - walk_f)) - 1) < 0.04

# Without exchange every atom is captured and the hop rate drops out.
clean_f, clean_sq = random_walks(small, hop, 0.0, back, lock, 60000, rng)
fast_f, fast_sq = lattice_cell(20, 3, 1.0, 1.0, 0.0)
slow_f, slow_sq = lattice_cell(20, 3, 0.01, 0.01, 0.0)
assert clean_f == 1.0 and abs(clean_sq / fast_sq - 1) < 0.04
assert abs(slow_f - 1) < 1e-8 and abs(slow_sq / fast_sq - 1) < 1e-8

# Bessel formula against a numerical solution of the radial equation.
length = diffusion_length()
length_weak = diffusion_length(e_return=E_RETURN_WEAK)
for trial in (length, 20.0, length_weak):
    mesh = np.linspace(R, C, 400)
    solution = solve_bvp(
        lambda p, y: np.vstack((y[1] / p, p * (y[0] - 1) / trial**2)),
        lambda left, right: np.array([left[0], right[1]]),
        mesh, np.zeros((2, mesh.size)), tol=1e-8, max_nodes=50000)
    assert solution.success
    numerical = 2 * trial**2 * solution.y[1, 0] / (C**2 - R**2)
    assert abs(numerical / capture_share(trial) - 1) < 1e-5

# Vanishing exchange must recover the travel set by island geometry alone.
clean_squared = clean_travel_squared()
limit = 4 * 2000.0**2 * (1 - capture_share(2000.0))
assert abs(limit / clean_squared - 1) < 2e-3

# The example on its real lattice, in a square cell of equal area.
period = int(round(C * np.sqrt(np.pi) / a))
loss = (a / length) ** 2
f = capture_share(length)
lattice_f, lattice_sq = lattice_cell(period, R / a, 1.0, 1.0, loss)
_, lattice_clean_sq = lattice_cell(period, R / a, 1.0, 1.0, 0.0)
travel = 2 * length * np.sqrt(1 - f)
clean_travel = np.sqrt(clean_squared)
# The island rim is uncertain by up to one site, hence by a/length in f.
assert abs(lattice_f / f - 1) < a / length
assert abs(a * np.sqrt(lattice_sq) / travel - 1) < 0.02
assert abs(a**2 * lattice_clean_sq / clean_squared - 1) < 0.05

# Temperature of the shortest diffusion length.
gap = E_EXCHANGE - E_HOP
t_best = E_RETURN / (KB * np.log(NU * (E_RETURN - gap) / (GROWTH * gap)))
search = minimize_scalar(diffusion_length, bounds=(500, 1100),
                         method="bounded", options={"xatol": 1e-5})
assert abs(search.x - t_best) < 0.05


def island_excess(share):
    island = LAYERS * (1 + share * (C**2 - R**2) / R**2)
    film = LAYERS * (1 - share)
    return island - film


f_weak = capture_share(length_weak)
assert abs(island_excess(f) - LAYERS * f * C**2 / R**2) < 1e-10
assert f < 0.1 and f_weak > 0.9

# Sizes of neglected effects.
tilt = np.exp(ANISOTROPY / (2 * KB * T))
anisotropic_f, _ = lattice_cell(period, R / a, tilt, 1 / tilt, loss)


def meetings(rms_travel, hop_rate):
    """Expected meetings of one mobile adatom with others in its top life."""
    equivalent = rms_travel / 2
    hops_per_direction = (equivalent / a) ** 2
    top_time = hops_per_direction / hop_rate
    outer = 40 * equivalent
    sigma = (np.pi * (outer**2 - a**2) / equivalent**2
             * capture_share(equivalent, a, outer))
    return 2 * sigma * hops_per_direction * GROWTH * top_time


site_count = 200000
heights = np.bincount(rng.integers(0, site_count, int(LAYERS * site_count)),
                      minlength=site_count)
roughness = heights.std()
assert abs(roughness / np.sqrt(LAYERS) - 1) < 0.02

print(f"Temperature: {T:.0f} K; thermal energy: {KB*T:.4f} eV")
print(f"Growth and locking rate: {GROWTH:.1f} layer/s")
print(f"Attempt rate: {NU:.0e} 1/s; site spacing: {a:.1f} nm")
print(f"Barriers hop, exchange, return: {E_HOP}, {E_EXCHANGE}, {E_RETURN} eV")
print(f"Island radius: {R:.0f} nm; cell radius: {C:.0f} nm")
print(f"Deposit: {LAYERS:.0f} layers")
print(f"Hop rate per direction: {rate(E_HOP):.3e} 1/s")
print(f"Exchange rate: {rate(E_EXCHANGE):.3e} 1/s")
print(f"Return rate: {rate(E_RETURN):.4f} 1/s")
print(f"Hop/exchange ratio: {rate(E_HOP)/rate(E_EXCHANGE):.1f}")
print(f"Return/locking ratio: {rate(E_RETURN)/GROWTH:.3f}")
print(f"Length if no atom returned: "
      f"{a*np.sqrt(rate(E_HOP)/rate(E_EXCHANGE)):.2f} nm")
print(f"Diffusion length with return: {length:.2f} nm")
print(f"RMS travel with exchange: {travel:.2f} nm")
print(f"RMS travel without exchange: {clean_travel:.1f} nm")
print(f"Travel reduction factor: {clean_travel/travel:.2f}")
print(f"Capture share with exchange: {f:.4f}; without: 1")
print(f"Island excess with exchange: {island_excess(f):.2f} layers")
print(f"Island excess without exchange: {island_excess(1.0):.1f} layers")
print(f"Weak case, return barrier: {E_RETURN_WEAK} eV")
print(f"Weak case, return/locking ratio: {rate(E_RETURN_WEAK)/GROWTH:.0f}")
print(f"Weak case, diffusion length: {length_weak:.1f} nm")
print(f"Weak case, capture share: {f_weak:.3f}")
print(f"Weak case, island excess: {island_excess(f_weak):.1f} layers")
print(f"Temperature of shortest length: {t_best:.1f} K")
for temperature in (600, 750, 900, 1000):
    here = diffusion_length(temperature)
    print(f"At {temperature} K: length {here:.2f} nm, "
          f"capture share {capture_share(here):.4f}")
print(f"Test walk, mean-square travel: {free_walk:.1f} sites^2; "
      f"formula: {free_formula:.1f}")
print(f"Test walk among islands, capture share: {walk_f:.4f}; "
      f"master equation: {grid_f:.4f}")
print(f"Example on lattice, capture share: {lattice_f:.4f}")
print(f"Example on lattice, clean RMS travel: "
      f"{a*np.sqrt(lattice_clean_sq):.1f} nm")
print(f"Anisotropy: barrier difference {ANISOTROPY} eV, "
      f"hop-rate ratio {tilt**2:.2f}")
print(f"Anisotropic lattice capture share: {anisotropic_f:.4f}")
for sign in (-1, 1):
    barrier = E_EXCHANGE + sign * BARRIER_ERROR
    here = diffusion_length(e_exchange=barrier)
    print(f"Exchange barrier {barrier:.1f} eV: length {here:.2f} nm, "
          f"capture share {capture_share(here):.4f}")
print(f"Adatom meetings per life, with exchange: "
      f"{meetings(travel, rate(E_HOP)):.1e}")
print(f"Adatom meetings per life, no exchange, hop barrier "
      f"{E_HOP_CLEAN} eV: {meetings(clean_travel, rate(E_HOP_CLEAN)):.3f}")
print(f"Random RMS roughness without levelling: {roughness:.2f} layers")
print("verified")
```

Output:

```
Temperature: 750 K; thermal energy: 0.0646 eV
Growth and locking rate: 0.1 layer/s
Attempt rate: 1e+13 1/s; site spacing: 0.4 nm
Barriers hop, exchange, return: 0.5, 0.8, 2.2 eV
Island radius: 15 nm; cell radius: 60 nm
Deposit: 2 layers
Hop rate per direction: 4.367e+09 1/s
Exchange rate: 4.210e+07 1/s
Return rate: 0.0165 1/s
Hop/exchange ratio: 103.7
Return/locking ratio: 0.165
Length if no atom returned: 4.07 nm
Diffusion length with return: 4.40 nm
RMS travel with exchange: 8.60 nm
RMS travel without exchange: 73.2 nm
Travel reduction factor: 8.52
Capture share with exchange: 0.0445; without: 1
Island excess with exchange: 1.42 layers
Island excess without exchange: 32.0 layers
Weak case, return barrier: 1.6 eV
Weak case, return/locking ratio: 1772
Weak case, diffusion length: 171.5 nm
Weak case, capture share: 0.957
Weak case, island excess: 30.6 layers
Temperature of shortest length: 749.1 K
At 600 K: length 7.28 nm, capture share 0.0790
At 750 K: length 4.40 nm, capture share 0.0445
At 900 K: length 19.35 nm, capture share 0.2596
At 1000 K: length 65.24 nm, capture share 0.7651
Test walk, mean-square travel: 120.0 sites^2; formula: 120.0
Test walk among islands, capture share: 0.4024; master equation: 0.3991
Example on lattice, capture share: 0.0428
Example on lattice, clean RMS travel: 74.3 nm
Anisotropy: barrier difference 0.1 eV, hop-rate ratio 4.70
Anisotropic lattice capture share: 0.0471
Exchange barrier 0.7 eV: length 2.03 nm, capture share 0.0192
Exchange barrier 0.9 eV: length 9.53 nm, capture share 0.1088
Adatom meetings per life, with exchange: 1.5e-06
Adatom meetings per life, no exchange, hop barrier 0.7 eV: 0.096
Random RMS roughness without levelling: 1.42 layers
verified
```
